# Wagner's Active-to-Passive Transition Pressure for Silicon in Dilute Oxygen

Hot silicon in a little oxygen loses material as SiO vapour; in more oxygen it can cover itself with solid SiO$_2$. The equilibrium SiO pressure over Si and SiO$_2$ does not by itself say where the change occurs. Equating the bulk oxygen pressure to it gives 7.87 Pa in the example below. Counting oxygen atoms but ignoring transport gives half of that, 3.93 Pa. The boundary-layer balance gives 3.15 Pa, because the SiO pressure at the wall depends on how fast oxygen arrives and how fast SiO escapes.

## Setting and theorem

A flat silicon surface lies at $y=0$, with gas at $y>0$. Index 1 denotes O$_2$ and index 2 denotes SiO. Their diffusivities in the inert carrier gas are $D_1$ and $D_2$, and $\beta=D_2/D_1$. Concentrations are molar, $c_i=P_i/(RT)$. The surface reaction is

$$2\,\mathrm{Si(s)}+\mathrm{O_2(g)}\to2\,\mathrm{SiO(g)}.$$

The assumptions are:

- **A1.** Transport is steady and isothermal, with constant diffusivities.
- **A2.** O$_2$ and SiO are dilute, so the reaction does not disturb the gas flow.
- **A3.** The bulk gas contains no SiO, and SiO does not react with O$_2$ in the gas.
- **A4.** Surface exchange is much faster than gas transport: O$_2$ is consumed on arrival, and the surface is in equilibrium with the SiO next to it.
- **A5.** Oxide forms on the silicon surface as soon as thermodynamics permits; there is no nucleation barrier there.
- **A6.** The boundary-layer thickness of each species is proportional to the square root of its diffusivity, with the same prefactor.

**Theorem.** Let $P_{\rm eq}$ be the SiO pressure in equilibrium with solid Si and SiO$_2$. Under A1–A6, as the bulk oxygen pressure $P_1$ rises over bare silicon, SiO$_2$ on the surface first becomes possible at

$$P_t=\frac12\,P_{\rm eq}\left(\frac{D_{\rm SiO}}{D_{\rm O_2}}\right)^{1/2}.$$

The proof needs a criterion for the oxide and a law for transport.

## Lemma 1: the oxide criterion

**Lemma.** Let $\Delta G^\circ$ be the standard free energy of $\mathrm{Si(s)+SiO_2(s)\to2SiO(g)}$, per mole of reaction as written. Then

$$P_{\rm eq}=P^\circ\exp\left(-\frac{\Delta G^\circ}{2RT}\right),$$

and SiO at a pressure above $P_{\rm eq}$ can lower its free energy by forming Si and SiO$_2$.

**Proof.** Put both solids in a vessel of fixed volume $V$ and temperature $T$. Neglect the volume of the solids and the effect of pressure on them. After an extent of reaction $\xi$ there are $2\xi$ moles of SiO, an ideal gas at $P=2\xi RT/V$. Its Gibbs energy is $2\xi[\mu_2^\circ+RT\ln(P/P^\circ)]$; its Helmholtz energy is smaller by $PV=2\xi RT$. The solids have lost $\xi(\mu_{\rm Si}+\mu_{\rm SiO_2})$. With $\Delta G^\circ=2\mu_2^\circ-\mu_{\rm Si}-\mu_{\rm SiO_2}$, the total change is

$$F(\xi)-F(0)=\xi\Delta G^\circ+2\xi RT\left[\ln\frac{P}{P^\circ}-1\right].$$

Since $P\propto\xi$, the derivative of the logarithm is $1/\xi$. It contributes $+2RT$, which cancels the $-2RT$ from the bracket:

$$\frac{dF}{d\xi}=\Delta G^\circ+2RT\ln\frac{P}{P^\circ}.$$

This vanishes at the stated $P_{\rm eq}$. The second derivative, $2RT/\xi$, is positive, so the point is a minimum. Inserting $\Delta G^\circ=-2RT\ln(P_{\rm eq}/P^\circ)$ gives

$$\frac{dF}{d\xi}=2RT\ln\frac{P}{P_{\rm eq}}.$$

For $P>P_{\rm eq}$ the slope is positive, so $F$ falls when $\xi$ decreases, that is, when SiO turns into Si and SiO$_2$. $\square$

The factor 2 in the exponent comes from the two SiO molecules in the reaction. An error $\epsilon$ in $\Delta G^\circ$ multiplies $P_{\rm eq}$, and therefore $P_t$, by $\exp[-\epsilon/(2RT)]$.

## Lemma 2: transport through the layer

**Lemma.** Let the gas approach the wall with speed $s(y)$, where $s(0)=0$, and let concentrations depend on $y$ alone. The molar flux of a species towards the wall is

$$J=k\,[c(\infty)-c(0)],\qquad k=\frac D\delta,$$

$$\delta=\int_0^\infty\exp\left[-\frac1D\int_0^y s(y')\,dy'\right]dy .$$

**Proof.** Steady conservation reads $\nabla\cdot(c\mathbf v-D\nabla c)=0$. In incompressible flow $\nabla\cdot\mathbf v=0$, so $\mathbf v\cdot\nabla c=D\nabla^2c$. The normal velocity is $v_y=-s$, hence

$$D c''+s(y)c'=0 .$$

This is a first-order equation for $c'$, with $c''/c'=-s/D$. One integration gives

$$c'(y)=c'(0)\exp\left[-\frac1D\int_0^y s\,dy'\right].$$

A second integration, from the wall to infinity, gives $c(\infty)-c(0)=c'(0)\,\delta$. At the wall the convective flux vanishes because $s(0)=0$. The flux towards the wall is therefore $Dc'(0)=D[c(\infty)-c(0)]/\delta$. $\square$

For SiO the bulk concentration is zero, so $J$ is negative: SiO leaves the wall at the rate $k_2c_2(0)$.

## Lemma 3: how thickness depends on diffusivity

**Lemma.** If $s=b\,y^m$ with $b,m>0$, then, with $q=1/(m+1)$,

$$\delta=\Gamma(1+q)\left[\frac{(m+1)D}{b}\right]^{q},\qquad k\propto D^{m/(m+1)} .$$

**Proof.** The inner integral of Lemma 2 is $b\,y^{m+1}/(m+1)$. Define

$$t=\frac{b\,y^{m+1}}{(m+1)D},\qquad y=L\,t^{q},\qquad L=\left[\frac{(m+1)D}{b}\right]^{q}.$$

Then $dy=Lq\,t^{q-1}dt$, and

$$\delta=L\,q\int_0^\infty t^{q-1}e^{-t}\,dt=L\,q\,\Gamma(q)=L\,\Gamma(1+q).$$

Thus $\delta\propto D^q$ and $k=D/\delta\propto D^{1-q}$, where $1-q=m/(m+1)$. $\square$

Assumption A6 is the case $m=1$. It describes stagnation flow that slips freely along the wall, with $s=by$. Since $\Gamma(3/2)=\sqrt\pi/2$,

$$\delta=\sqrt{\frac{\pi D}{2b}},\qquad k=\sqrt{\frac{2bD}{\pi}} .$$

## Proof of the theorem

By A4 the oxygen concentration at the wall is negligible. Lemma 2 then gives the arriving oxygen flux and the departing SiO flux, both counted as positive:

$$J_1=\frac{k_1P_1}{RT},\qquad J_2=\frac{k_2P_2(0)}{RT}.$$

In the steady state no oxygen accumulates on the surface. Each O$_2$ brings two oxygen atoms and each SiO removes one, so $J_2=2J_1$. The factor $RT$ cancels:

$$P_2(0)=2\,\frac{k_1}{k_2}\,P_1 .$$

The SiO pressure at the wall rises in proportion to the bulk oxygen pressure. By A4 it also characterizes the surface itself. By Lemma 1 and A5, oxide becomes possible when $P_2(0)$ reaches $P_{\rm eq}$, which gives

$$P_t=\frac12P_{\rm eq}\frac{k_2}{k_1}. \qquad (1)$$

Finally, $k_i=D_i/\delta_i$, and A6 gives $\delta_1/\delta_2=\beta^{-1/2}$. Hence

$$\frac{k_2}{k_1}=\frac{D_2}{D_1}\,\frac{\delta_1}{\delta_2}=\beta\,\beta^{-1/2}=\beta^{1/2}.\qquad\square$$

The factor $\tfrac12$ is the atom count. The square root is what remains of the diffusivity ratio after the slower species has been given its thinner layer. If SiO diffuses more slowly than O$_2$, it is held back at the wall and the transition comes at a lower oxygen pressure.

The flow coefficient $b$ has cancelled. A stronger flow raises both fluxes by the same factor and leaves $P_t$ unchanged, as long as A4 holds.

**Remark (SiO in the bulk gas).** If the bulk contains SiO at pressure $P_2^\infty<P_{\rm eq}$, the departing flux is $k_2[P_2(0)-P_2^\infty]/(RT)$. The same balance gives

$$P_t=\frac12\,\frac{k_2}{k_1}\left(P_{\rm eq}-P_2^\infty\right).$$

Recirculated SiO therefore lowers the threshold, which tends to zero as the bulk approaches saturation.

## Worked example

The parameters are round model values: $T=1400$ K, $\Delta G^\circ=220$ kJ/mol, $P^\circ=10^5$ Pa, $D_1=2.5\times10^{-4}$ m$^2$/s, $D_2=1.6\times10^{-4}$ m$^2$/s and $b=100$ s$^{-1}$. The total pressure is $10^5$ Pa. Lemma 1 gives

$$P_{\rm eq}=10^5\exp\left(-\frac{220000}{2\times8.314\times1400}\right)\ \mathrm{Pa}=7.87\ \mathrm{Pa}.$$

The diffusivity ratio is $\beta=1.6/2.5=0.64$, with square root 0.80. This ratio is a model choice; a Chapman–Enskog estimate for argon or nitrogen as carrier gives about 0.8, which would raise the threshold below to about 3.5 Pa. The theorem gives

$$P_t=\tfrac12\times7.87\times0.80\ \mathrm{Pa}=3.15\ \mathrm{Pa}=0.0236\ \mathrm{Torr}.$$

The layers are 1.98 mm thick for O$_2$ and 1.59 mm for SiO. The transfer coefficients are $k_1=0.126$ m/s and $k_2=0.101$ m/s, again in the ratio 0.80. At the transition, $3.41\times10^{-5}$ mol of O$_2$ arrives and $6.82\times10^{-5}$ mol of SiO leaves per square metre and second, the required ratio of two.

As a test, the transport equations of both gases were discretized and solved with the wall reaction, and the bulk oxygen pressure was varied until the surface reached $P_{\rm eq}$. This search also gives 3.15 Pa. The numerical output lists further digits, which serve to compare such calculations; the model itself does not deserve them.

## When the exponent is not one half

Equation (1) does not use A6. It holds for any flow covered by Lemma 2, and the flow decides the exponent.

**Corollary.** Under A1–A5:

- for $s=by^m$, $P_t=\tfrac12P_{\rm eq}\,\beta^{m/(m+1)}$;
- for a stagnant film of fixed thickness $\ell$, $P_t=\tfrac12P_{\rm eq}\,\beta$.

**Proof.** The first statement is Lemma 3 inserted in (1). In a stagnant film $s=0$, so $c''=0$ and the profile is linear between the wall and the bulk gas at $y=\ell$. Hence $k=D/\ell$ for both species, and $k_2/k_1=\beta$. $\square$

A viscous gas does not slip at a solid wall. Its tangential velocity starts linearly in $y$; by incompressibility its normal speed starts as $y^2$. If the concentration layer lies wholly within that region, $m=2$ and the exponent is $2/3$. In the example this gives 2.92 Pa, and the stagnant film gives 2.52 Pa. Relative to the square-root value, they are lower by 7% and 20%. All these laws agree when $\beta=1$.

In a gas, momentum and matter diffuse at similar rates, so the concentration layer extends beyond the quadratic region. Viscous axisymmetric stagnation flow shows what follows. Let $r$ be the radial coordinate, $a$ the outer radial strain rate and $\nu$ the kinematic viscosity. Set

$$\eta=y\sqrt{\frac a\nu},\qquad v_r=a r\,\varphi'(\eta),\qquad v_y=-2\sqrt{a\nu}\,\varphi(\eta).$$

Incompressibility is satisfied, because $r^{-1}\partial_r(rv_r)=2a\varphi'$ and $\partial_yv_y=-2a\varphi'$. The terms of the radial momentum equation are as follows.

- Inertia: $v_r\partial_rv_r+v_y\partial_yv_r=a^2r(\varphi'^2-2\varphi\varphi'')$.
- Viscosity: the radial derivatives give $\nu(r^{-1}\partial_rv_r-v_r/r^2)=0$, since $v_r$ is linear in $r$. What remains is $\nu\,\partial_y^2v_r=a^2r\,\varphi'''$.
- Pressure: $v_y$ depends on $y$ alone, so the normal momentum equation makes $\partial_yp$ independent of $r$, and $\partial_rp$ is independent of $y$. It can be read off far from the wall, where $\varphi'=1$ and the higher derivatives vanish. There inertia alone balances pressure, and the pressure term is $a^2r$.

Inertia equals pressure plus viscosity. Dividing by $a^2r$ gives

$$\varphi'''+2\varphi\varphi''-\varphi'^2+1=0,$$

with $\varphi(0)=\varphi'(0)=0$ for an impermeable wall without slip, and $\varphi'(\infty)=1$. The speed towards the wall is $s=2\sqrt{a\nu}\,\varphi$. It is quadratic near the wall, and its slope far away is $2a$.

With $a=50$ s$^{-1}$ the outer slope equals the 100 s$^{-1}$ used before. With $\nu=2.0\times10^{-4}$ m$^2$/s, the numerical solution and Lemma 2 give $k_1=0.0875$ m/s and $k_2=0.0663$ m/s. Both are smaller than with slip. Their ratio gives $P_t=2.98$ Pa, 5% below the square-root value. Writing $k_2/k_1=\beta^n$ defines an effective exponent $n=0.62$, between the $1/2$ of the linear speed law and the $2/3$ of the quadratic one. This $n$ belongs to the chosen $\nu$, $D_1$ and $D_2$; it is not a universal constant.

## When surface exchange is not fast

**Proposition.** Replace A4 by finite exchange. Let the oxygen uptake be $J_1=k_sc_1(0)$ and the net SiO release $J_2=k_d[c^*-c_2(0)]$, where $P^*=RTc^*$ is the SiO pressure with which the surface would be in equilibrium. With the other assumptions leading to (1),

$$P_t=\frac12P_{\rm eq}\,\frac{1/k_1+1/k_s}{1/k_2+1/k_d}. \qquad (2)$$

**Proof.** For oxygen, $c_1(0)=J_1/k_s$ and $c_1(\infty)-c_1(0)=J_1/k_1$. Adding the two gives

$$c_1(\infty)=J_1\left(\frac1{k_1}+\frac1{k_s}\right).$$

For SiO, $c_2(0)=J_2/k_2$ and $c^*-c_2(0)=J_2/k_d$, so

$$c^*=J_2\left(\frac1{k_2}+\frac1{k_d}\right).$$

The state of the surface is now measured by $P^*$, so the oxide criterion is $P^*=P_{\rm eq}$. Dividing the first relation by the second and using $J_1/J_2=\tfrac12$ gives (2). $\square$

Kinetic theory supplies the coefficients. For a Maxwell distribution, the one-way molar flux onto a wall is

$$c\int_0^\infty v\sqrt{\frac{M}{2\pi RT}}\,e^{-Mv^2/(2RT)}dv=c\sqrt{\frac{RT}{2\pi M}}=\frac{c\,\bar v}{4},$$

where $\bar v=\sqrt{8RT/(\pi M)}$ is the mean speed and $M$ the molar mass. If a fraction $S$ of the arriving O$_2$ reacts, $k_s=S\bar v_1/4$. If a fraction $\alpha$ of the arriving SiO is exchanged with the surface, the return flux is $k_dc_2(0)$ with $k_d=\alpha\bar v_2/4$. Emission must balance return at equilibrium, where $c_2(0)=c^*$, so it equals $k_dc^*$. This gives the net release used above, provided that emission depends only on the state of the surface. The Maxwell form also requires that the net flux disturb the velocity distribution little.

Factoring the gas resistances out of (2) shows the correction:

$$P_t=\frac12P_{\rm eq}\,\frac{k_2}{k_1}\;\frac{1+k_1/k_s}{1+k_2/k_d}.$$

A4 thus means $k_1\ll k_s$ and $k_2\ll k_d$. Slow oxygen uptake raises the threshold, because less oxygen reacts at a given bulk pressure. Slow SiO release lowers it, because the surface becomes richer in oxygen than the adjacent gas indicates.

For $S=0.01$, $\alpha=0.10$ and molar masses 32 and 44 g/mol, $k_s=2.41$ m/s and $k_d=20.5$ m/s. With slip flow the ratios are $k_1/k_s=0.052$ and $k_2/k_d=0.005$, so

$$P_t=3.15\times\frac{1.052}{1.005}\ \mathrm{Pa}=3.30\ \mathrm{Pa},$$

5% above the fast-exchange value. The discretized calculation gives the same.

In the opposite limit, $k_1\gg k_s$ and $k_2\gg k_d$, the gas resistances drop out:

$$P_t\to\frac12P_{\rm eq}\frac{k_d}{k_s}=\frac12P_{\rm eq}\,\frac{\alpha}{S}\sqrt{\frac{M_1}{M_2}} .$$

The diffusivities have disappeared, and the example gives 33.6 Pa, about ten times the boundary-layer value. The square-root formula therefore cannot be carried over to conditions in which the surface, not the gas, limits the exchange. Diffusion describes this limit only while the layer is much thicker than the mean free path $\lambda$. Since $D$ is of order $\bar v\lambda$, the condition $D/\delta\gg S\bar v/4$ for oxygen requires $\delta$ to be far below a length of order $\lambda/S$; for SiO the length is of order $\lambda/\alpha$. Both conditions are compatible with $\delta\gg\lambda$ only if $S$ and $\alpha$ are very small; otherwise the limit lies outside the diffusion model. The example is such a case: with $\lambda\approx0.5\ \mu$m, $k_2=10\,k_d$ would need a SiO layer less than two mean free paths thick, so 33.6 Pa is not reached within the diffusion model at this total pressure. The same formula does hold in a gas so thin that molecules reach and leave the wall without collisions, provided no SiO returns: then $J_1=k_sc_1(\infty)$ and $J_2=k_dc^*$, and $J_2=2J_1$ with $P^*=P_{\rm eq}$ gives the pressure above.

## When the gas is not dilute

Two SiO molecules leave for every O$_2$ that arrives, so the reaction drives a net flow away from the wall. A stagnant film of thickness $\ell$ shows its size. Let $x_i$ be mole fractions, $c_t$ the uniform total concentration, and count fluxes as positive away from the wall. With $J$ the oxygen consumption, $N_1=-J$, $N_2=2J$, the carrier is at rest, and the total is $N=J$. As a simple model, take each flux as the sum of drift and diffusion, $N_i=x_iN-c_tD_ix_i'$, with the same constant $D_i$ as before. This treats the direct drag between O$_2$ and SiO only roughly. It equals the Maxwell–Stefan equations with the O$_2$–SiO diffusivity $D_{12}$ set to $D_1$ in the oxygen equation and to $D_2$ in the SiO equation, which is consistent only if $D_1=D_2=D_{12}$. Hence

$$c_tD_1x_1'=J(1+x_1),\qquad c_tD_2x_2'=-J(2-x_2).$$

Take $x_1(0)=0$, $x_1(\ell)=x_b$, $x_2(0)=x_0$ and $x_2(\ell)=0$. Separating variables and integrating across the film gives

$$\ln(1+x_b)=\frac{J\ell}{c_tD_1},\qquad -\ln\left(1-\frac{x_0}{2}\right)=\frac{J\ell}{c_tD_2}.$$

Multiplying the second relation by $\beta$ makes the right-hand sides equal, so

$$x_b=\left(1-\frac{x_0}{2}\right)^{-\beta}-1=\frac{\beta x_0}{2}\left[1+\frac{(1+\beta)x_0}{4}+\dots\right].$$

At the threshold $x_0=P_{\rm eq}/P_{\rm total}$. The leading term is the stagnant-film law of the corollary, and the bracket is the correction for finite concentration in this model. In the Maxwell–Stefan equations the drag of the resting carrier cancels from the ratio of the two gradients, and the correction comes from the O$_2$–SiO drag alone: to first order the relative shift is $\tfrac12(1+\beta)x_0\,(D_1-D_2/2)/D_{12}$, and it vanishes without that drag. In the example $x_0=7.9\times10^{-5}$, and the film threshold rises by a relative $3.2\times10^{-5}$, which is negligible. With a single $D_{12}$ between $D_2$ and $D_1$ the Maxwell–Stefan value is 4 to $7\times10^{-5}$, equally negligible. For $x_0=0.1$ the simple model gives a rise of about 4%, and the Maxwell–Stefan equations give 6 to 9% over the same range of $D_{12}$.

## What the theorem does not cover

A3 is a kinetic assumption, not a thermodynamic one. At 1400 K the reaction $\mathrm{SiO+\tfrac12O_2\to SiO_2(s)}$ has $\Delta G^\circ\approx-440$ kJ/mol, and inside the layer of the example the gas is supersaturated in SiO$_2$ by a factor of order $10^9$ at the threshold. If SiO burns in the gas, A3 fails: the two species equations acquire reaction terms, and the flux balance at the wall no longer links bulk oxygen to wall SiO through $k_1/k_2$ alone. If oxide nuclei need supersaturation, $P_t$ is the pressure at which oxide becomes possible, and its appearance is delayed to a higher one.

The theorem also concerns bare silicon under rising oxygen pressure. Once oxide covers the surface, oxygen no longer meets bare silicon and the wall condition used in the proof does not apply. The pressure at which an existing oxide is removed is a separate problem and need not equal $P_t$.

## Calculated quantities

```
temperature: 1400 K
total pressure: 1.0e+05 Pa
standard pressure: 1.0e+05 Pa
reaction free energy: 220 kJ/mol
D_O2: 2.50e-04 m^2/s
D_SiO: 1.60e-04 m^2/s
D_SiO/D_O2: 0.640 (no unit)
square root of ratio: 0.800 (no unit)
normal velocity gradient: 100 1/s
P_eq of SiO: 7.8692 Pa
P_eq from minimization: 7.8692 Pa
O2 layer thickness: 1.9817 mm
SiO layer thickness: 1.5853 mm
k_O2: 0.12616 m/s
k_SiO: 0.10093 m/s
P_t, square-root formula: 3.1477 Pa
P_t, square-root formula: 0.02361 Torr
P_t, discretized transport: 3.1477 Pa
O2 flux at transition: 3.4114e-05 mol/(m^2 s)
SiO flux at transition: 6.8229e-05 mol/(m^2 s)
quadratic speed coefficient: 5.0e+04 1/(m s)
P_t, quadratic speed, formula: 2.9220 Pa
P_t, quadratic speed, discretized: 2.9220 Pa
film thickness: 2.0 mm
P_t, stagnant film, formula: 2.5181 Pa
P_t, stagnant film, discretized: 2.5181 Pa
kinematic viscosity: 2.00e-04 m^2/s
radial strain rate, viscous flow: 50 1/s
wall curvature phi''(0): 1.31194 (no unit)
k_O2, viscous flow: 0.08754 m/s
k_SiO, viscous flow: 0.06631 m/s
P_t, viscous flow, quadrature: 2.9804 Pa
P_t, viscous flow, discretized: 2.9804 Pa
effective exponent, viscous flow: 0.6224 (no unit)
molar mass O2: 32 g/mol
molar mass SiO: 44 g/mol
O2 uptake probability S: 0.01 (no unit)
SiO exchange probability: 0.10 (no unit)
surface uptake coefficient k_s: 2.4061 m/s
surface exchange coefficient k_d: 20.5194 m/s
k_O2/k_s: 0.05243 (no unit)
k_SiO/k_d: 0.00492 (no unit)
P_t, finite exchange, formula: 3.2965 Pa
P_t, finite exchange, discretized: 3.2965 Pa
P_t, no gas resistance: 33.554 Pa
SiO wall mole fraction: 7.869e-05 (no unit)
net-flow shift of P_t, example film: 3.23e-05 (no unit)
SiO wall fraction, strong test: 0.1 (no unit)
net-flow shift of P_t, strong test: 0.0429 (no unit)
```
